# Diethyltellurium switching in GaAs growth: turn-on delay and turn-off tail from Langmuir wall adsorption

**Problem.** Diethyltellurium is switched into a carrier gas at the inlet of a feed tube and reaches a growing GaAs layer at the outlet. The tube wall adsorbs the molecule reversibly. Find the time at which the outlet turns on, and the outlet concentration as a function of time after the source is turned off. Apply the result to a tellurium-doped layer.

## Premises and conventions

1. The tube runs from $x=0$ (valve) to $x=L$ (wafer) with constant cross-section. It has wall area $s$ per gas volume.
2. The gas moves at one constant speed $U$. The number density $c(x,t)$ of diethyltellurium is uniform over each cross-section, and its presence does not alter $U$. Temperature is constant, and axial diffusion is left out.
3. The molecule adsorbs intact, one per site, on $\Gamma_m$ equivalent, non-interacting sites per wall area. It neither reacts nor is lost in the tube.
4. Exchange with the wall is so fast that gas and wall are in local equilibrium. This is understood as the limit of a finite exchange rate.
5. For turn-on, the tube is clean and the inlet is held at $c_0$ from $t=0$. For turn-off, the tube is uniformly at $c_0$ with its wall in equilibrium, and the inlet is held at zero from $t'=0$. The clock $t'$ starts at turn-off.

Two dimensionless groups are used:

$$A=s\,\Gamma_m K,\qquad k=Kc_0 .$$

## Part (a): adsorption isotherm

Let $\Gamma$ be the number of adsorbed molecules per wall area. Adsorption needs a gas molecule and an empty site, and desorption needs an occupied site:

$$\frac{\partial\Gamma}{\partial t}=k_a c(\Gamma_m-\Gamma)-k_d\Gamma .$$

In equilibrium the right side vanishes. With $K=k_a/k_d$ this gives

$$\Gamma(c)=\Gamma_m\frac{Kc}{1+Kc},\qquad \frac{d\Gamma}{dc}=\frac{\Gamma_m K}{(1+Kc)^2}.$$

The slope falls as $c$ rises, because fewer sites remain empty.

## Part (b): material balance

A slice of tube with cross-section $S$ and length $dx$ holds $cS\,dx$ molecules in the gas and $\Gamma sS\,dx$ on the wall. The content per gas volume is therefore

$$w(c)=c+s\Gamma(c).$$

Only the gas moves. Between two fixed positions $x_1<x_2$, conservation of molecules reads

$$\frac{d}{dt}\int_{x_1}^{x_2}w\,dx=U\left[c(x_1,t)-c(x_2,t)\right]. \tag{1}$$

Where $c$ is smooth, letting $x_2$ approach $x_1$ gives

$$\frac{\partial w}{\partial t}+U\frac{\partial c}{\partial x}=0,
\qquad
w'(c)\frac{\partial c}{\partial t}+U\frac{\partial c}{\partial x}=0, \tag{2}$$

with

$$w'(c)=1+\frac{A}{(1+Kc)^2}.$$

Equation (2) states that $c$ stays constant for a point moving at the speed

$$v(c)=\frac{U}{w'(c)}=\frac{U}{1+A/(1+Kc)^2}. \tag{3}$$

Since $w'(c)$ decreases with $c$, the speed $v(c)$ increases with $c$. High concentrations travel faster than low ones. This asymmetry makes turn-on and turn-off differ.

## Part (c): turn-on

**Why a sharp front forms.** Suppose the inlet rises from 0 to $c_0$ through all intermediate values in a vanishing time. By equation (3), the later, higher values move faster than the earlier, lower ones and overtake them. A smooth profile would then have several concentrations at one position, so the solution must contain a jump.

**Speed of the front.** Let the jump be at $X(t)$, with $c_0$ behind it and a clean tube ahead. For $x_1<X<x_2$ the integral in equation (1) is $(X-x_1)\,w(c_0)$, and the right side is $Uc_0$. With $V=dX/dt$,

$$V\,w(c_0)=Uc_0,
\qquad
V=\frac{U}{1+s\Gamma(c_0)/c_0}=\frac{U}{1+A/(1+k)}. \tag{4}$$

**Check that fast exchange produces this front.** Keep $k_d$ finite and look for a profile that depends on $\xi=x-Vt$ alone. A prime on $c$ or $\Gamma$ here denotes $d/d\xi$. The balance becomes

$$-V(c'+s\Gamma')+Uc'=0 .$$

Its integral is $(U-V)c-Vs\Gamma=\text{constant}$, and the constant is zero because $c=\Gamma=0$ at the clean end. Equation (4) then gives

$$\Gamma=\frac{\Gamma_mK}{1+k}\,c .$$

Insert this into the rate equation of part (a), with $k_a=Kk_d$ and $\partial\Gamma/\partial t=-V\Gamma'$. Since $K\Gamma_m c=(1+k)\Gamma$,

$$-V\Gamma'=k_d\left[(1+k)\Gamma-Kc\,\Gamma-\Gamma\right]=k_dK\,\Gamma\,(c_0-c).$$

Because $\Gamma$ is proportional to $c$, it follows that

$$c'=-\frac{k_dK}{V}\,c\,(c_0-c),
\qquad
c=\frac{c_0}{1+\exp(k_dKc_0\,\xi/V)} .$$

The profile falls from $c_0$ behind to zero ahead. Its width scales as $V/(k_dKc_0)$ and vanishes as $k_d\to\infty$ at fixed $K$. The jump is therefore the fast-exchange limit of a steady front.

**Arrival time.** The front covers the length $L$ in $L/V$:

$$\boxed{\,t_{\rm on}=\frac{L}{U}\left[1+\frac{s\,\Gamma_mK}{1+Kc_0}\right]\,}$$

The outlet is at zero before $t_{\rm on}$ and at $c_0$ after it. The first term is the gas transit time. The second is the time needed to supply the wall with its equilibrium load.

## Part (d): turn-off

**Why the edge spreads.** Now the high concentration lies ahead and the low one behind. By equation (3) the high concentration runs away from the low one, so the intermediate values separate.

A sharp trailing edge would also satisfy the balance (1) with the speed $V$. However, it would need a profile with $c$ increasing along $\xi$ from zero to $c_0$. The same front equation applies, since the clean end again sets the constant to zero, and it requires $c'<0$ for $0<c<c_0$. No steady front of this kind exists at finite exchange rate, and the sharp trailing edge is rejected.

**Shape of the spreading edge.** Extend the tube in thought to $x<0$ and let that part be clean at $t'=0$. All speeds in equation (3) are positive, so this reproduces the clean inlet. The initial state then has a single step at $x=0$ and contains no length scale. Hence $c$ depends on $\eta=x/t'$ alone. With

$$\frac{\partial c}{\partial t'}=-\frac{\eta}{t'}\frac{dc}{d\eta},\qquad
\frac{\partial c}{\partial x}=\frac{1}{t'}\frac{dc}{d\eta},$$

equation (2) becomes

$$\left[U-\eta\,w'(c)\right]\frac{dc}{d\eta}=0 .$$

Either $c$ is constant, or $\eta=U/w'(c)=v(c)$. The constant states are $c_0$ ahead and zero behind. Between them,

$$\frac{x}{t'}=\frac{U}{1+A/(1+Kc)^2}. \tag{5}$$

This solution is continuous and joins the constant states at $\eta=v(c_0)$ and $\eta=v(0)$.

**Uniqueness.** As a function of $w$, the flux $Uc$ has the slope $U/w'(c)=v(c)$, which increases with $w$. The flux is strictly convex. For such a conservation law with a single initial step, the Lax–Oleinik theorem gives one weak solution whose jumps all have $v_{\rm behind}>V>v_{\rm ahead}$. The turn-on front meets this condition, because

$$1+\frac{A}{(1+k)^2}<1+\frac{A}{1+k}<1+A .$$

The turn-off solution has no jump and meets it as well.

**Outlet concentration.** Set $x=L$ in equation (5) and rearrange:

$$\boxed{\,(1+Kc)^2=\frac{s\,\Gamma_mK}{Ut'/L-1}\,},\qquad t_1\le t'\le t_2 .$$

The limits follow from $c=c_0$ and $c=0$:

$$t_1=\frac{L}{U}\left[1+\frac{A}{(1+k)^2}\right],\qquad
t_2=\frac{L}{U}\left[1+A\right].$$

Since $1+Kc$ is positive, the positive root applies:

$$c(L,t')=\frac{1}{K}\left[\sqrt{\frac{A}{Ut'/L-1}}-1\right].$$

The outlet stays at $c_0$ until $t_1$, fades until $t_2$, and is zero afterwards.

## Part (e): conservation check and shortest pulse

The molecules leaving after turn-off, per cross-section, are $U\int_0^\infty c(L,t')\,dt'$. The area under the falling curve can be summed over concentration instead of time, with $t'(c)=(L/U)\,w'(c)$:

$$U\int_0^{c_0}t'(c)\,dc=L\int_0^{c_0}w'(c)\,dc=L\,w(c_0)=Uc_0\,t_{\rm on}.$$

This equals the content of the loaded tube, as conservation demands. It also equals the amount withheld from the outlet during turn-on.

For a pulse of duration $T_p$ starting in a clean tube, the turn-off result holds at the outlet if the front leaves before the fading edge catches it. This requires $T_p+t_1\ge t_{\rm on}$, or

$$T_p\ge\frac{L}{U}\,\frac{A\,k}{(1+k)^2}.$$

## Part (f): numerical illustration

**Data.** A circular feed tube has length 0.5 m and inner radius 5 mm, so $s=2/r$ is 400 m⁻¹. The gas speed is 1 m/s and the tube temperature 300 K. Diethyltellurium has a partial pressure of 0.01 Pa while it is on, and it is on for 120 s. The GaAs layer grows at 0.5 nm/s throughout.

The wall is a model wall with an assumed site density $\Gamma_m$ of 10¹⁴ cm⁻² and an assumed Langmuir constant $K$ of 10⁻¹² cm³. The model further assumes that the tellurium density built into the layer is proportional to the outlet concentration at that moment and stays where it was built in. The numbers below are results of this model.

**Groups.** The ideal-gas law gives $c_0=p/(k_BT)$, which is 2.41 × 10¹² cm⁻³. Hence $k$ is 2.41 and $A$ is 400.

**Turn-on.** The gas transit time $L/U$ is 0.500 s, but the outlet turns on at $t_{\rm on}$ = 59.1 s. By then 29.5 nm of undoped GaAs has grown since the valve opened.

**Pulse condition.** The shortest admissible pulse is 41.4 s. The chosen pulse is longer, so the turn-off formula applies.

**Turn-off.** In the table, $z$ is the thickness grown since the valve opened, that is, the growth rate times $T_p+t'$.

| $c/c_0$ at the outlet | $t'$ (s) | $z$ (nm) |
|---|---|---|
| 1 (fading begins) | 17.7 | 68.8 |
| 1/2 | 41.6 | 80.8 |
| 1/10 | 130 | 125 |
| 0 (fading ends) | 200 | 160 |

**Result.** The valve program calls for a doped slab 60 nm thick. The model layer has a fully doped part of 39.3 nm with a sharp lower edge, followed by a tail of 91.4 nm. By part (e), the total tellurium per layer area equals that of the intended slab.